# Probability that a 20-grain ferroelectric capacitor switches incompletely: a numerical check

```python
# Result under test: for n independent grains, each switched at the end of a
# pulse with probability p, the chance that at least one fails is F = 1 - p**n.
# q = 1 - p is the failure probability of one grain. Kinetic model:
# q = exp(-t/tau), tau = tau0*exp(Ea/E), t pulse length, E field,
# Ea activation field at 300 K, tau0 attempt time.
# Units: ns, MV/cm, nm, K, eV, uC/cm2. Device parameters are rough inputs.
import numpy as np
from math import comb, exp, log
from scipy.constants import k as k_B, e as e_charge
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, linprog

n, p = 20, 0.99
q = 1 - p
F = 1 - p**n


def enumerate_failures(p_list):
    """Distribution of the failure count from all 2**n outcomes."""
    weight, count = np.array([1.0]), np.array([0])
    for p_i in p_list:
        weight = np.concatenate((weight * p_i, weight * (1 - p_i)))
        count = np.concatenate((count, count + 1))
    return np.bincount(count, weights=weight, minlength=len(p_list) + 1)


dist = enumerate_failures([p] * n)
assert abs(dist[1:].sum() - F) < 1e-11
binomial = np.array([comb(n, j) * q**j * p**(n - j) for j in range(n + 1)])
assert np.allclose(dist, binomial, rtol=1e-9, atol=1e-15)
mean_failed = np.arange(n + 1) @ dist
assert abs(mean_failed - n * q) < 1e-11

# Limits of F for arbitrary dependence at fixed mean failure count.
cost = np.r_[0.0, np.ones(n)]
constraints = np.vstack((np.ones(n + 1), np.arange(n + 1)))
low = linprog(cost, A_eq=constraints, b_eq=[1, n * q], method="highs")
high = linprog(-cost, A_eq=constraints, b_eq=[1, n * q], method="highs")
assert low.success and high.success
F_low, F_high = low.fun, -high.fun
assert abs(F_low - q) < 1e-8 and abs(F_high - min(1, n * q)) < 1e-8

# Independent but unequal grains with the same mean p.
F_unequal = enumerate_failures([0.98] * 10 + [1.0] * 10)[1:].sum()
assert F_unequal > F
rng = np.random.default_rng(4)
p_random = 1 - n * q * rng.dirichlet(np.ones(n), size=1000)
assert np.all(1 - np.prod(p_random, axis=1) >= F - 1e-12)

# Switching kinetics.
thickness, field, Ea, tau0, T0 = 10.0, 2.5, 20.0, 0.01, 300.0
switched_charge = 40.0
barrier = k_B * T0 / e_charge * Ea / field


def tau_of(E, T=T0):
    return tau0 * np.exp(Ea / E * T0 / T)


tau = tau_of(field)
pulse = tau * log(1 / q)


def master_failure(t, E, coupling=0.0):
    """Master equation for the number of unswitched grains.
    Local field: E*(1 - coupling*(2*f - 1)), f = switched fraction."""
    generator = np.zeros((n + 1, n + 1))
    for j in range(1, n + 1):
        f = (n - j) / n
        rate = j / tau_of(E * (1 - coupling * (2 * f - 1)))
        generator[j, j] -= rate
        generator[j - 1, j] += rate
    return 1 - expm(generator * t)[0, n]


assert abs(master_failure(pulse, field) - F) < 1e-9

# Design for a smaller device failure probability.
F_target = 0.01
q_target = 1 - (1 - F_target)**(1 / n)
pulse_target = tau * log(1 / q_target)
field_target = Ea / log(pulse / (tau0 * log(1 / q_target)))
assert abs(master_failure(pulse_target, field) - F_target) < 1e-9
assert abs(master_failure(pulse, field_target) - F_target) < 1e-9

# Neglected effect: Gaussian relative spread of the field.
spread = 0.03
z = np.linspace(-8, 8, 4001)
gauss = np.exp(-z**2 / 2)
gauss /= gauss.sum()
tau_z = tau_of(field * (1 + spread * z))


def mean_power(t, power):
    return gauss @ (-np.expm1(-t / tau_z))**power


p_spread = mean_power(pulse, 1)
F_grain_spread = 1 - p_spread**n
F_shared = 1 - mean_power(pulse, n)
assert F_shared < F_grain_spread
pulse_retuned = brentq(lambda t: mean_power(t, 1) - p, pulse / 2, 10 * pulse)
F_retuned = 1 - mean_power(pulse_retuned, n)
assert q < F_retuned < F

# Neglected effect: interaction of the grains through the local field.
coupling = 0.03
F_opposing = master_failure(pulse, field, coupling)
F_aiding = master_failure(pulse, field, -coupling)
assert F_aiding < F < F_opposing

# Neglected effects: temperature and finite rising edge.
T_cold, T_hot = 273.0, 358.0
p_cold = 1 - exp(-pulse / tau_of(field, T_cold))
p_hot = 1 - exp(-pulse / tau_of(field, T_hot))
F_cold, F_hot = 1 - p_cold**n, 1 - p_hot**n
assert F_hot < F < F_cold
rise = 10.0
ramp_hazard = quad(lambda t: exp(-Ea * rise / (field * t)) / tau0, 0, rise)[0]
p_rise = 1 - exp(-(pulse - rise) / tau - ramp_hazard)
F_rise = 1 - p_rise**n
assert F_rise > F

# Leakage charge and breakdown margin from rough assumed limits.
leakage = 0.1  # A/cm2, high assumed value including tunnelling
leakage_charge = leakage * pulse * 1e-9 * 1e6
breakdown = 4.0
assert leakage_charge < 0.05 * switched_charge / n
assert field_target < breakdown

print(f"grains: {n}")
print(f"switching probability per grain: {p:.2f}")
print(f"failure probability per grain: {q:.2f}")
print(f"P(all switch): {dist[0]:.6f}")
print(f"P(at least one fails): {F:.6f} = {100*F:.2f} percent")
print(f"P(exactly one fails): {dist[1]:.6f}")
print(f"P(two or more fail): {dist[2:].sum():.6f}")
print(f"mean number failed: {mean_failed:.3f}")
print(f"mean number failed, given a failure: {mean_failed/F:.4f}")
print(f"lowest F for any dependence: {F_low:.4f}")
print(f"highest F for any dependence: {F_high:.4f}")
print(f"F, ten grains at 0.98 and ten at 1: {F_unequal:.6f}")
print(f"film thickness: {thickness:.1f} nm")
print(f"field: {field:.2f} MV/cm")
print(f"film voltage: {field*thickness*0.1:.2f} V")
print(f"activation field: {Ea:.1f} MV/cm")
print(f"attempt time: {tau0:.3f} ns")
print(f"temperature: {T0:.0f} K")
print(f"barrier at this field: {barrier:.4f} eV")
print(f"switching time tau: {tau:.2f} ns")
print(f"pulse / tau for p = 0.99: {pulse/tau:.4f}")
print(f"pulse for p = 0.99: {pulse:.1f} ns")
print(f"full switched charge: {switched_charge:.1f} uC/cm2")
print(f"charge lost per failed grain: {switched_charge/n:.2f} uC/cm2")
print(f"mean charge lost: {switched_charge*mean_failed/n:.2f} uC/cm2")
print(f"target F: {F_target:.2f}")
print(f"target failure probability per grain: {q_target:.4e}")
print(f"target switching probability per grain: {1-q_target:.6f}")
print(f"target pulse / tau: {pulse_target/tau:.4f}")
print(f"target pulse at same field: {pulse_target:.1f} ns")
print(f"pulse lengthening factor: {pulse_target/pulse:.3f}")
print(f"target field at same pulse: {field_target:.3f} MV/cm")
print(f"relative field spread: {100*spread:.1f} percent")
print(f"mean p with spread, same pulse: {p_spread:.5f}")
print(f"F, spread independent by grain: {F_grain_spread:.4f}")
print(f"F, spread shared by device: {F_shared:.4f}")
print(f"retuned pulse for mean p = 0.99: {pulse_retuned:.1f} ns")
print(f"F, shared spread, retuned pulse: {F_retuned:.4f}")
print(f"maximum interaction field: {100*coupling:.1f} percent")
print(f"F, switched grains oppose the rest: {F_opposing:.4f}")
print(f"F, switched grains aid the rest: {F_aiding:.4f}")
print(f"at {T_cold:.0f} K: p = {p_cold:.5f}, F = {F_cold:.4f}")
print(f"at {T_hot:.0f} K: p = {p_hot:.7f}, F = {F_hot:.3e}")
print(f"rising edge: {rise:.1f} ns")
print(f"with rising edge: p = {p_rise:.5f}, F = {F_rise:.4f}")
print(f"assumed leakage current: {leakage:.2f} A/cm2")
print(f"leakage charge in pulse: {leakage_charge:.4f} uC/cm2")
print(f"rough breakdown field: {breakdown:.1f} MV/cm")
print(f"breakdown field / applied field: {breakdown/field:.2f}")
print("no test failed")
```

Running it gives:

```
grains: 20
switching probability per grain: 0.99
failure probability per grain: 0.01
P(all switch): 0.817907
P(at least one fails): 0.182093 = 18.21 percent
P(exactly one fails): 0.165234
P(two or more fail): 0.016859
mean number failed: 0.200
mean number failed, given a failure: 1.0983
lowest F for any dependence: 0.0100
highest F for any dependence: 0.2000
F, ten grains at 0.98 and ten at 1: 0.182927
film thickness: 10.0 nm
field: 2.50 MV/cm
film voltage: 2.50 V
activation field: 20.0 MV/cm
attempt time: 0.010 ns
temperature: 300 K
barrier at this field: 0.2068 eV
switching time tau: 29.81 ns
pulse / tau for p = 0.99: 4.6052
pulse for p = 0.99: 137.3 ns
full switched charge: 40.0 uC/cm2
charge lost per failed grain: 2.00 uC/cm2
mean charge lost: 0.40 uC/cm2
target F: 0.01
target failure probability per grain: 5.0239e-04
target switching probability per grain: 0.999498
target pulse / tau: 7.5961
target pulse at same field: 226.4 ns
pulse lengthening factor: 1.649
target field at same pulse: 2.667 MV/cm
relative field spread: 3.0 percent
mean p with spread, same pulse: 0.98463
F, spread independent by grain: 0.2665
F, spread shared by device: 0.2343
retuned pulse for mean p = 0.99: 153.3 ns
F, shared spread, retuned pulse: 0.1623
maximum interaction field: 3.0 percent
F, switched grains oppose the rest: 0.2910
F, switched grains aid the rest: 0.1060
at 273 K: p = 0.87600, F = 0.9292
at 358 K: p = 1.0000000, F = 9.797e-07
rising edge: 10.0 ns
with rising edge: p = 0.98648, F = 0.2383
assumed leakage current: 0.10 A/cm2
leakage charge in pulse: 0.0137 uC/cm2
rough breakdown field: 4.0 MV/cm
breakdown field / applied field: 1.60
no test failed
```
